# Transitivity of band offsets and its breaking by interface dipoles: a program that tests the result

```python
"""Transitivity of band offsets and its breaking by interface dipoles.

Result under test: with O_ij = E_v(j) - E_v(i) = v_j - v_i + t_ij, the closure
K = O_AB + O_BC + O_CA equals t_AB + t_BC + t_CA. It vanishes for all triples
exactly when t_ij = s_j - s_i (one number per solid). For gap-state dipoles
K = sum over the cycle of S_ij (b_j - b_i + p_ij),
S = 1/(1 + e^2 D d/(eps0 eps)), 1/D = 1/D_i + 1/D_j.
v: valence edge from the bulk reference; t: step of the reference level;
b: branch point from vacuum; p: structural step; D: gap states per area and
energy; d: charge separation; eps: relative permittivity of the dipole layer.
Energies in eV, lengths in nm, areal numbers in nm^-2 inside the program.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import null_space
from scipy.optimize import linprog

COULOMB = const.e / const.epsilon_0 * 1e9      # e/eps0 in V nm

# ---- Algebra: closures vanish exactly for differences of bulk numbers ----
for count in (4, 6):
    pairs = list(combinations(range(count), 2))
    triples = list(combinations(range(count), 3))
    closure_matrix = np.zeros((len(triples), len(pairs)))
    for row, (i, j, k) in enumerate(triples):
        closure_matrix[row, pairs.index((i, j))] = 1
        closure_matrix[row, pairs.index((j, k))] = 1
        closure_matrix[row, pairs.index((i, k))] = -1
    differences = np.zeros((len(pairs), count))
    for row, (i, j) in enumerate(pairs):
        differences[row, i], differences[row, j] = -1, 1
    closed = null_space(closure_matrix)
    independent = np.linalg.matrix_rank(closure_matrix)
    assert independent == (count - 1) * (count - 2) // 2
    assert closed.shape[1] == count - 1
    assert np.linalg.matrix_rank(np.hstack([closed, differences])) == count - 1
    print(f"Independent closures for {count} solids: {independent}")

# ---- Electrostatics: planar blocks of positive cores and electrons ----
# spacing, areal electron number, core width, electron width
blocks = {"A": (0.20, 40.0, 0.015, 0.050),
          "B": (0.25, 50.0, 0.015, 0.055),
          "C": (0.16, 35.0, 0.015, 0.045)}
moved = {"AB": 0.20, "BC": -0.35, "AC": 0.10}  # positive charge moved right


def gaussian(x, width):
    return np.exp(-0.5 * (x / width) ** 2) / (width * np.sqrt(2 * np.pi))


def rearrangement(x, number):
    return number * (gaussian(x - 0.12, 0.05) - gaussian(x + 0.07, 0.03))


def mean_levels(sequence, with_dipoles):
    """Mean electron potential energy deep in each solid, by Poisson."""
    step, planes, margin = 0.001, 12, 1.0
    lengths = [planes * blocks[s][0] for s in sequence]
    starts = margin + np.concatenate([[0], np.cumsum(lengths)])
    z = np.arange(int(round((starts[-1] + margin) / step)) + 1) * step
    density = np.zeros_like(z)
    for solid, start in zip(sequence, starts):
        a, number, core, cloud = blocks[solid]
        for plane in range(planes):
            x = z - start - (plane + 0.5) * a
            density += number * (gaussian(x, core) - gaussian(x, cloud))
    if with_dipoles:
        for left, right, place in zip(sequence, sequence[1:], starts[1:]):
            density += rearrangement(z - place, moved[left + right])
    slope = cumulative_trapezoid(COULOMB * density, z, initial=0)
    energy = cumulative_trapezoid(slope, z, initial=0)
    means = []
    for solid, start in zip(sequence, starts):
        a = blocks[solid][0]
        first = int(round((start + 5 * a) / step))
        means.append(energy[first:first + int(round(a / step))].mean())
    return np.array(means)


block_level = {s: COULOMB * n * (core**2 - cloud**2) / (2 * a)
               for s, (a, n, core, cloud) in blocks.items()}
x_fine = np.linspace(-1, 1, 20001)
dipole_step = {}
plain_step, full_step = {}, {}
for pair in ("AB", "BC", "AC"):
    moment = np.trapezoid(x_fine * rearrangement(x_fine, moved[pair]), x_fine) \
        if hasattr(np, "trapezoid") else \
        np.trapz(x_fine * rearrangement(x_fine, moved[pair]), x_fine)
    dipole_step[pair] = -COULOMB * moment
    plain_step[pair] = np.diff(mean_levels(pair, False))[0]
    full_step[pair] = np.diff(mean_levels(pair, True))[0]
    bulk_difference = block_level[pair[1]] - block_level[pair[0]]
    assert abs(plain_step[pair] - bulk_difference) < 1e-4
    assert abs(full_step[pair] - bulk_difference - dipole_step[pair]) < 1e-4
plain_closure = plain_step["AB"] + plain_step["BC"] - plain_step["AC"]
full_closure = full_step["AB"] + full_step["BC"] - full_step["AC"]
moment_closure = dipole_step["AB"] + dipole_step["BC"] - dipole_step["AC"]
trilayer = mean_levels("ABC", True)
inserted_shift = trilayer[2] - trilayer[0] - full_step["AC"]
assert abs(plain_closure) < 1e-4
assert abs(full_closure - moment_closure) < 1e-4
assert abs(inserted_shift - moment_closure) < 1e-4
print("Block model mean levels A, B, C (eV):",
      " ".join(f"{block_level[s]:.3f}" for s in "ABC"))
print("Block model Poisson steps AB, BC, AC (eV):",
      " ".join(f"{plain_step[p]:.3f}" for p in plain_step))
print(f"Block closure without dipoles below 1e-4 eV: {abs(plain_closure) < 1e-4}")
print("Block model added dipole steps AB, BC, AC (eV):",
      " ".join(f"{dipole_step[p]:.3f}" for p in dipole_step))
print(f"Block closure with dipoles: {full_closure:.3f} eV")
print(f"Block shift of C on inserting B: {inserted_shift:.3f} eV")

# ---- Gate stack: A = Si, B = SiO2, C = HfO2, rough typical values ----
names = {"A": "Si", "B": "SiO2", "C": "HfO2"}
affinity = {"A": 4.0, "B": 0.9, "C": 2.5}
gap = {"A": 1.1, "B": 9.0, "C": 5.8}
branch = {"A": -4.9, "B": -5.4, "C": -4.6}
side_states = {"AB": (0.2, 0.2), "BC": (0.2, 0.3), "AC": (1.0, 1.0)}
separation, layer_eps = 0.3, 3.0
structural_number, structural_length = 0.5, 0.1
structural = {"AB": 0.0, "AC": 0.0,
              "BC": -COULOMB * structural_number * structural_length / layer_eps}


def slope_factor(pair, scale=1.0):
    left, right = side_states[pair]
    combined = scale * left * right / (left + right)
    return 1 / (1 + COULOMB * combined * separation / layer_eps)


def closure(levels=branch, steps=structural, scale=1.0):
    term = {p: slope_factor(p, scale) * (levels[p[1]] - levels[p[0]] + steps[p])
            for p in side_states}
    return term["AB"] + term["BC"] - term["AC"]


def fill_levels(bare_mismatch, left_states, right_states, area=2e4):
    """Fill discrete levels self-consistently; return mismatch and transfer."""
    half_left = int(round(1.5 * left_states * area))
    half_right = int(round(1.5 * right_states * area))
    left = (np.arange(-half_left, half_left) + 0.5) / (left_states * area)
    right = (np.arange(-half_right, half_right) + 0.5) / (right_states * area)
    charging = COULOMB * separation / layer_eps
    low, high = -1.2, 1.2
    for _ in range(36):
        mismatch = 0.5 * (low + high)
        order = np.argsort(np.concatenate([left, right + mismatch]),
                           kind="stable")
        occupied_right = np.sum(order[:half_left + half_right] >= 2 * half_left)
        lost = (half_right - occupied_right) / area
        if mismatch + charging * lost > bare_mismatch:
            high = mismatch
        else:
            low = mismatch
    return mismatch, (bare_mismatch - mismatch) / charging


reference_step, counted_step, transferred = {}, {}, {}
for pair in side_states:
    branch_difference = branch[pair[1]] - branch[pair[0]]
    bare = branch_difference + structural[pair]
    reference_step[pair] = slope_factor(pair) * bare - branch_difference
    residual, transferred[pair] = fill_levels(bare, *side_states[pair])
    counted_step[pair] = residual - branch_difference
    assert abs(counted_step[pair] - reference_step[pair]) < 1e-3

K = closure()
counted_K = counted_step["AB"] + counted_step["BC"] - counted_step["AC"]
assert abs(counted_K - K) < 2e-3
K_gap_states = closure(steps=dict.fromkeys(side_states, 0.0))

# equal interface response: every pair has a dipole, yet the loop closes
equal_steps = {}
for pair in side_states:
    difference = branch[pair[1]] - branch[pair[0]]
    equal_steps[pair] = fill_levels(difference, 0.4, 0.4)[0] - difference
equal_K = equal_steps["AB"] + equal_steps["BC"] - equal_steps["AC"]
assert min(abs(s) for s in equal_steps.values()) > 0.05
assert abs(equal_K) < 2e-3

# best universal scale: minimize the largest error over two free bulk shifts
rows, bounds_right = [], []
for pair, coefficients in (("AB", (1, 0)), ("BC", (-1, 1)), ("AC", (0, 1))):
    for sign in (1, -1):
        rows.append([sign * coefficients[0], sign * coefficients[1], -1])
        bounds_right.append(sign * reference_step[pair])
best = linprog([0, 0, 1], A_ub=rows, b_ub=bounds_right,
               bounds=[(None, None), (None, None), (0, None)])
assert best.success and abs(best.fun - abs(K) / 3) < 1e-7


def flat_gate_potential(layers, interfaces, fixed_number=0.0):
    """Gate-side potential (V) giving zero field in the channel."""
    step = 0.05
    cells = [int(round(thickness / step)) for thickness, _ in layers]
    eps = np.repeat([e for _, e in layers], cells).astype(float)
    charge = np.zeros(len(eps) + 1)
    junctions = np.cumsum(cells)[:-1]
    half = int(round(separation / 2 / step))
    half_structural = int(round(structural_length / 2 / step))
    for place, pair in zip(junctions, interfaces):
        eps[place - half:place + half] = layer_eps
        charge[place + half] += transferred[pair]
        charge[place - half] -= transferred[pair]
        if pair == "BC":
            charge[place + half_structural] += structural_number
            charge[place - half_structural] -= structural_number
    charge[junctions[0]] += fixed_number
    matrix = (np.diag(eps[:-1] + eps[1:]) - np.diag(eps[1:-1], 1)
              - np.diag(eps[1:-1], -1)) / step
    first_potential = []
    for gate in (0.0, 1.0):
        source = COULOMB * charge[1:-1]
        source[-1] += eps[-1] * gate / step
        first_potential.append(np.linalg.solve(matrix, source)[0])
    return -first_potential[0] / (first_potential[1] - first_potential[0])


eps_A, eps_B, eps_C = 11.7, 3.9, 20.0
thick_B, thick_C = 1.0, 2.0
with_B = [(0.5, eps_A), (thick_B, eps_B), (thick_C, eps_C)]
without_B = [(0.5, eps_A), (thick_C, eps_C)]
direct_potential = flat_gate_potential(without_B, ["AC"])
stack_potential = flat_gate_potential(with_B, ["AB", "BC"])
flatband_shift = stack_potential - direct_potential
thicker = [(0.5, eps_A), (2 * thick_B, eps_B), (thick_C, eps_C)]
thicker_shift = flat_gate_potential(thicker, ["AB", "BC"]) - direct_potential
assert abs(flatband_shift + K) < 2e-3
assert abs(thicker_shift - flatband_shift) < 1e-8

# ---- Effects left out of the ideal lineup ----
fixed_number = 0.01
fixed_shift = flat_gate_potential(with_B, ["AB", "BC"], fixed_number) \
    - stack_potential
series = (1.5 * separation / layer_eps + (thick_B - separation) / eps_B
          + (thick_C - separation / 2) / eps_C)
assert abs(fixed_shift + COULOMB * fixed_number * series) < 1e-8
K_half, K_double = closure(scale=0.5), closure(scale=2.0)
operating_field = 0.5
field_step = operating_field * eps_B / layer_eps * separation
field_change = -field_step * ((1 - slope_factor("AB"))
                              + (1 - slope_factor("BC"))
                              - (1 - slope_factor("AC")))
drift_per_kelvin, temperature_rise = 3e-4, 100.0
warm_branch = dict(branch, A=branch["A"] + drift_per_kelvin * temperature_rise)
warm_change = closure(levels=warm_branch) - K
tunnel_mass = 0.5
depth = -affinity["B"] - branch["B"]
two_band_barrier = depth * (1 - depth / gap["B"])
decay = np.sqrt(2 * tunnel_mass * const.m_e * two_band_barrier * const.e) \
    / const.hbar * 1e-9
overlap = np.exp(-2 * decay * thick_B)
local_field = abs(structural["BC"]) / structural_length * 10

print("Gate stack inputs are rough typical values")
for s in "ABC":
    print(f"{names[s]}: affinity {affinity[s]:.1f}, gap {gap[s]:.1f}, "
          f"branch point {branch[s]:.1f} eV from vacuum")
print(f"Dipole layer: d = {separation:.1f} nm, relative permittivity {layer_eps:.1f}")
print(f"Structural dipole: {structural_number*1e14:.1e} cm^-2 over "
      f"{structural_length:.1f} nm, bare step {structural['BC']:.3f} eV")
for pair in side_states:
    i, j = pair
    left, right = side_states[pair]
    conduction = affinity[i] - affinity[j] + reference_step[pair]
    valence = conduction - gap[j] + gap[i]
    label = f"{names[i]}|{names[j]}"
    print(f"{label}: D left {left*1e14:.1e}, right {right*1e14:.1e}, combined "
          f"{left*right/(left+right)*1e14:.1e} cm^-2 eV^-1")
    print(f"{label}: S = {slope_factor(pair):.3f}, electrons moved right to left "
          f"{transferred[pair]*1e14:.2e} cm^-2")
    print(f"{label}: vacuum step formula {reference_step[pair]:.3f}, "
          f"level filling {counted_step[pair]:.3f} eV")
    print(f"{label}: conduction offset {conduction:.3f}, "
          f"valence offset {valence:.3f} eV")
print(f"Closure K: formula {K:.3f}, level filling {counted_K:.3f} eV")
print(f"K from gap states alone: {K_gap_states:.3f} eV")
print(f"Change of K due to structural dipole: {K - K_gap_states:.3f} eV")
print("Equal-response vacuum steps AB, BC, AC (eV):",
      " ".join(f"{equal_steps[p]:.3f}" for p in equal_steps))
print(f"Equal-response closure below 0.002 eV: {abs(equal_K) < 2e-3}")
print(f"Smallest possible largest error of a universal scale: {best.fun:.3f} eV")
print(f"Layers: SiO2 {thick_B:.1f} nm (permittivity {eps_B:.1f}), "
      f"HfO2 {thick_C:.1f} nm (permittivity {eps_C:.1f})")
print(f"Flat-band shift on inserting SiO2: {flatband_shift:.3f} V")
print(f"Same shift with SiO2 twice as thick: {thicker_shift:.3f} V")
print(f"Fixed charge +{fixed_number*1e14:.0e} cm^-2 at Si|SiO2: "
      f"flat-band shift {fixed_shift:.3f} V")
print(f"K with all gap-state densities halved: {K_half:.3f} eV")
print(f"K with all gap-state densities doubled: {K_double:.3f} eV")
print(f"Size of K change at {operating_field*10:.0f} MV/cm in SiO2: "
      f"{abs(field_change):.3f} eV")
print(f"K change for Si branch drift {drift_per_kelvin*1e3:.1f} meV/K over "
      f"{temperature_rise:.0f} K: {warm_change:.3f} eV")
print(f"Tunnelling mass {tunnel_mass:.1f} m_e, two-band barrier "
      f"{two_band_barrier:.2f} eV, decay constant {decay:.2f} nm^-1")
print(f"Gap-state density overlap across SiO2: {overlap:.1e}")
print(f"Bare field inside structural dipole: {local_field:.0f} MV/cm")
print("all good")
```

Output:

```
Independent closures for 4 solids: 3
Independent closures for 6 solids: 10
Block model mean levels A, B, C (eV): -4.117 -5.067 -3.562
Block model Poisson steps AB, BC, AC (eV): -0.950 1.504 0.554
Block closure without dipoles below 1e-4 eV: True
Block model added dipole steps AB, BC, AC (eV): -0.688 1.203 -0.344
Block closure with dipoles: 0.860 eV
Block shift of C on inserting B: 0.860 eV
Gate stack inputs are rough typical values
Si: affinity 4.0, gap 1.1, branch point -4.9 eV from vacuum
SiO2: affinity 0.9, gap 9.0, branch point -5.4 eV from vacuum
HfO2: affinity 2.5, gap 5.8, branch point -4.6 eV from vacuum
Dipole layer: d = 0.3 nm, relative permittivity 3.0
Structural dipole: 5.0e+13 cm^-2 over 0.1 nm, bare step -0.302 eV
Si|SiO2: D left 2.0e+13, right 2.0e+13, combined 1.0e+13 cm^-2 eV^-1
Si|SiO2: S = 0.847, electrons moved right to left -4.24e+12 cm^-2
Si|SiO2: vacuum step formula 0.077, level filling 0.077 eV
Si|SiO2: conduction offset 3.177, valence offset -4.723 eV
SiO2|HfO2: D left 2.0e+13, right 3.0e+13, combined 1.2e+13 cm^-2 eV^-1
SiO2|HfO2: S = 0.822, electrons moved right to left 4.92e+12 cm^-2
SiO2|HfO2: vacuum step formula -0.391, level filling -0.391 eV
SiO2|HfO2: conduction offset -1.991, valence offset 1.209 eV
Si|HfO2: D left 1.0e+14, right 1.0e+14, combined 5.0e+13 cm^-2 eV^-1
Si|HfO2: S = 0.525, electrons moved right to left 7.88e+12 cm^-2
Si|HfO2: vacuum step formula -0.142, level filling -0.142 eV
Si|HfO2: conduction offset 1.358, valence offset -3.342 eV
Closure K: formula -0.171, level filling -0.171 eV
K from gap states alone: 0.076 eV
Change of K due to structural dipole: -0.248 eV
Equal-response vacuum steps AB, BC, AC (eV): 0.133 -0.213 -0.080
Equal-response closure below 0.002 eV: True
Smallest possible largest error of a universal scale: 0.057 eV
Layers: SiO2 1.0 nm (permittivity 3.9), HfO2 2.0 nm (permittivity 20.0)
Flat-band shift on inserting SiO2: 0.171 V
Same shift with SiO2 twice as thick: 0.171 V
Fixed charge +1e+12 cm^-2 at Si|SiO2: flat-band shift -0.076 V
K with all gap-state densities halved: -0.215 eV
K with all gap-state densities doubled: -0.126 eV
Size of K change at 5 MV/cm in SiO2: 0.028 eV
K change for Si branch drift 0.3 meV/K over 100 K: -0.010 eV
Tunnelling mass 0.5 m_e, two-band barrier 2.25 eV, decay constant 5.43 nm^-1
Gap-state density overlap across SiO2: 1.9e-05
Bare field inside structural dipole: 30 MV/cm
all good
```
